# Why anti-Bragg X-ray intensity follows (1−2c)² in layer-by-layer homoepitaxy: verification in Python

```python
# Result under test: for layer-by-layer homoepitaxy the specular X-ray intensity,
# relative to the flat surface, is 1 - 4 c (1-c) sin^2(phase/2), which becomes
# (1-2c)^2 at the anti-Bragg point (phase = pi), provided diffuse light is rejected.
# c: filled fraction of the growing layer; phase: momentum transfer times spacing.
# Heights count complete layers above the original surface.
import numpy as np
from scipy import constants
from scipy.spatial import cKDTree

rng = np.random.default_rng(7)
SIZE = 256                 # simulated surface has SIZE x SIZE sites
ISLAND_SPACING = 32        # mean distance of island centres, in sites
WEAK_ABSORPTION = 1e-4     # amplitude loss per layer in the explicit sums


def column_amplitude(top, phase, top_shift=0.0):
    """Explicit sum over the layers of a deep column; top_shift is in spacings."""
    n = np.arange(-200000, top + 1)
    waves = np.exp((1j * phase + WEAK_ABSORPTION) * n)
    waves[-1] *= np.exp(1j * phase * top_shift)
    return waves.sum()


def diffraction_pattern(heights, phase):
    """In-plane pattern; the flat surface at height zero has intensity one."""
    table = np.array([column_amplitude(h, phase)
                      for h in range(int(heights.max()) + 1)])
    field = table[heights] / table[0]
    return np.abs(np.fft.fft2(field))**2 / field.size**2


def fill_sites(order, coverage):
    """Occupy the first sites of a given filling order."""
    layer = np.zeros(SIZE * SIZE, dtype=int)
    layer[order[:int(round(coverage * SIZE * SIZE))]] = 1
    return layer.reshape(SIZE, SIZE)


# Filling orders: compact islands around the slightly displaced points of a square
# grid, and random sites
grid = np.arange(SIZE)
sites = np.array(np.meshgrid(grid, grid, indexing="ij")).reshape(2, -1).T
start = np.arange(ISLAND_SPACING // 2, SIZE, ISLAND_SPACING)
centres = np.array(np.meshgrid(start, start, indexing="ij")).reshape(2, -1).T
centres = (centres + rng.uniform(-8, 8, centres.shape)) % SIZE
distance = cKDTree(centres, boxsize=SIZE).query(sites)[0]
island_order = np.argsort(distance, kind="stable")
random_order = rng.permutation(SIZE * SIZE)

# The deep crystal scatters like half a layer at anti-Bragg
substrate = column_amplitude(0, np.pi)
assert abs(substrate - 0.5) < 1e-4
for phase in (0.4 * np.pi, 0.8 * np.pi):
    closed = 1 / (1 - np.exp(-1j * phase))
    assert abs(column_amplitude(0, phase) - closed) < 1e-3

# Rod and diffuse intensity for both arrangements, several phases, two layers
coverages = [0.0, 0.1, 0.25, 0.5, 0.75, 0.9, 1.0]
simulated = []
for c in coverages:
    for order in (island_order, random_order):
        layer = fill_sites(order, c)
        for phase in (0.4 * np.pi, 0.8 * np.pi, np.pi):
            pattern = diffraction_pattern(layer, phase)
            lost = 4 * c * (1 - c) * np.sin(phase / 2)**2
            assert abs(pattern[0, 0] - (1 - lost)) < 1e-3
            assert abs(pattern.sum() - pattern[0, 0] - lost) < 1e-3
        assert abs(pattern[0, 0] - (1 - 2 * c)**2) < 1e-3
        next_layer = diffraction_pattern(layer + 1, np.pi)[0, 0]
        assert abs(next_layer - (1 - 2 * c)**2) < 1e-3
    simulated.append(pattern[0, 0])

# Example: Mo(110), rough values
spacing = 0.22             # nm, rough
absorption_length = 1.0e4  # nm, rough
energy_keV = 10.0
rate = 0.05                # monolayers per second, chosen
atomic_number = 42         # upper estimate of the scattering factor
wavelength = (constants.h * constants.c
              / (energy_keV * 1e3 * constants.e) * 1e9)
q_anti = np.pi / spacing
sin_angle = wavelength * q_anti / (4 * np.pi)
angle = np.degrees(np.arcsin(sin_angle))
area_per_atom = np.sqrt(2) * spacing**2   # bcc(110), from the layer spacing
site_width = np.sqrt(area_per_atom)

# Diffuse light inside idealized square windows at half coverage, for a fixed
# perpendicular momentum transfer; the narrow-window value depends strongly on the
# island arrangement and also on the size of the simulated surface
half_pattern = diffraction_pattern(fill_sites(island_order, 0.5), np.pi)
q_line = np.abs(2 * np.pi * np.fft.fftfreq(SIZE) / site_width)
windows = (0.2, 1.5)       # half-widths in 1/nm
accepted = []
for width in windows:
    inside = (q_line[:, None] <= width) & (q_line[None, :] <= width)
    accepted.append(half_pattern[inside].sum())
assert accepted[0] < 0.1 and accepted[1] > 0.5

# Early second-layer nucleation
def two_layer_intensity(first, second):
    heights = fill_sites(island_order, first) + fill_sites(island_order, second)
    return diffraction_pattern(heights, np.pi)[0, 0]


early = two_layer_intensity(0.45, 0.05)
moved_zero = two_layer_intensity(0.55, 0.05)
assert abs(early - (1 - 2 * 0.45 + 2 * 0.05)**2) < 1e-3
assert moved_zero < 1e-4

# Random deposition without interlayer transport, atom by atom
random_growth = []
for deposit in (0.5, 1.0):
    hits = rng.integers(0, SIZE * SIZE, int(deposit * SIZE * SIZE))
    heights = np.bincount(hits, minlength=SIZE * SIZE).reshape(SIZE, SIZE)
    value = diffraction_pattern(heights, np.pi)[0, 0]
    # statistical scatter of the amplitude is below 1/SIZE
    assert abs(np.sqrt(value) - np.exp(-2 * deposit)) < 5 / SIZE
    random_growth.append((deposit, value, np.exp(-4 * deposit)))

# Displacement of the top layer by 3 percent of the spacing, inwards
shift = -0.03
low_relaxed = column_amplitude(0, np.pi, shift)
high_relaxed = column_amplitude(1, np.pi, shift)
both_relax = abs((low_relaxed + high_relaxed) / (2 * low_relaxed))**2
islands_relax = abs((substrate + high_relaxed) / (2 * substrate))**2
assert both_relax < 1e-6 and islands_relax > 1e-3

# Error of 1 percent in the momentum transfer, at half coverage
detuned = diffraction_pattern(fill_sites(island_order, 0.5), 1.01 * np.pi)[0, 0]
assert abs(detuned - np.cos(1.01 * np.pi / 2)**2) < 1e-5

# Multiple scattering: recursion over laterally uniform sheets, with refraction
# and absorption; the partial layer is smeared out, so sideways scattering by
# real islands is left out
electron_radius = constants.physical_constants["classical electron radius"][0] * 1e9
strength = wavelength * electron_radius * atomic_number / (area_per_atom * sin_angle)
loss = spacing / (2 * absorption_length * sin_angle)
sheet = strength - 1j * loss


def add_sheet(below, g):
    """Reflection after placing a sheet one spacing above what lies below."""
    r, t = -1j * g / (1 + 1j * g), 1 / (1 + 1j * g)
    returned = np.exp(1j * np.pi) * below
    return r + t * t * returned / (1 - r * returned)


r_sheet, t_sheet = -1j * sheet / (1 + 1j * sheet), 1 / (1 + 1j * sheet)
round_trip = complex(np.exp(1j * np.pi))
bulk = 0j
for _ in range(120000):
    back = round_trip * bulk
    bulk = r_sheet + t_sheet * t_sheet * back / (1 - r_sheet * back)
reflectivity = abs(bulk)**2
assert abs(reflectivity / (strength / 2)**2 - 1) < 0.01
fine = np.linspace(0, 1, 101)
full_theory = np.array([abs(add_sheet(bulk, c * sheet) / bulk)**2 for c in fine])
dynamic_error = np.max(np.abs(full_theory - (1 - 2 * fine)**2))
dynamic_minimum = full_theory[50]
assert dynamic_error < 2e-3 and dynamic_minimum < 1e-4

# Coverage from one intensity reading
reading = 0.36
roots = np.sort(np.roots([4, -4, 1 - reading]).real)
for root in roots:
    value = diffraction_pattern(fill_sites(random_order, root), np.pi)[0, 0]
    assert abs(value - reading) < 1e-3

print(f"Mo(110) layer spacing (rough): {spacing:.2f} nm")
print(f"photon energy: {energy_keV:.1f} keV, wavelength: {wavelength:.4f} nm")
print(f"anti-Bragg momentum transfer: {q_anti:.2f} 1/nm")
print(f"anti-Bragg grazing angle: {angle:.2f} degrees")
print(f"substrate amplitude / one-layer amplitude: {substrate.real:.4f}")
print("coverage, simulated rod intensity, (1-2c)^2:")
for c, value in zip(coverages, simulated):
    print(f"  {c:.2f}  {value:.4f}  {(1 - 2 * c)**2:.4f}")
print(f"growth rate (chosen): {rate:.2f} monolayer/s")
print(f"time of first minimum: {0.5 / rate:.1f} s")
print(f"time of first full recovery: {1 / rate:.1f} s")
print(f"reading {reading:.2f} fits c = {roots[0]:.2f} or {roots[1]:.2f}")
print(f"diffuse intensity at c=0.5: {half_pattern.sum() - half_pattern[0, 0]:.4f}")
print(f"mean island spacing: {ISLAND_SPACING * site_width:.2f} nm")
print(f"2 pi / island spacing: {2*np.pi/(ISLAND_SPACING*site_width):.2f} 1/nm")
for width, value in zip(windows, accepted):
    print(f"minimum, window half-width {width:.1f} 1/nm: {value:.4f}")
print(f"layers filled 0.45 and 0.05: intensity {early:.4f}")
print(f"layers filled 0.55 and 0.05: intensity {moved_zero:.1e}")
print("random deposition: deposit (monolayers), simulated, exp(-4 deposit):")
for deposit, value, law in random_growth:
    print(f"  {deposit:.1f}  {value:.4f}  {law:.4f}")
print(f"top-layer displacement: {100 * shift:.0f} % of spacing")
print(f"minimum if both terraces relax: {both_relax:.1e}")
print(f"minimum if only islands relax: {islands_relax:.4f}")
print(f"minimum with q 1 % too large: {detuned:.1e}")
print(f"absorption length (rough): {absorption_length / 1000:.0f} um")
print(f"sheet scattering strength g (upper estimate): {strength:.2e}")
print(f"flat-surface reflectivity (upper estimate): {reflectivity:.2e}")
print(f"multiple scattering, uniform partial layer, largest error of law: {dynamic_error:.1e}")
print(f"multiple scattering, uniform partial layer, intensity at c=0.5: {dynamic_minimum:.1e}")
print("all good")
```

Output:

```
Mo(110) layer spacing (rough): 0.22 nm
photon energy: 10.0 keV, wavelength: 0.1240 nm
anti-Bragg momentum transfer: 14.28 1/nm
anti-Bragg grazing angle: 8.10 degrees
substrate amplitude / one-layer amplitude: 0.5000
coverage, simulated rod intensity, (1-2c)^2:
  0.00  1.0000  1.0000
  0.10  0.6400  0.6400
  0.25  0.2500  0.2500
  0.50  0.0000  0.0000
  0.75  0.2501  0.2500
  0.90  0.6401  0.6400
  1.00  1.0002  1.0000
growth rate (chosen): 0.05 monolayer/s
time of first minimum: 10.0 s
time of first full recovery: 20.0 s
reading 0.36 fits c = 0.20 or 0.80
diffuse intensity at c=0.5: 1.0001
mean island spacing: 8.37 nm
2 pi / island spacing: 0.75 1/nm
minimum, window half-width 0.2 1/nm: 0.0185
minimum, window half-width 1.5 1/nm: 0.7672
layers filled 0.45 and 0.05: intensity 0.0400
layers filled 0.55 and 0.05: intensity 1.6e-09
random deposition: deposit (monolayers), simulated, exp(-4 deposit):
  0.5  0.1346  0.1353
  1.0  0.0177  0.0183
top-layer displacement: -3 % of spacing
minimum if both terraces relax: 2.5e-09
minimum if only islands relax: 0.0089
minimum with q 1 % too large: 2.5e-04
absorption length (rough): 10 um
sheet scattering strength g (upper estimate): 1.52e-03
flat-surface reflectivity (upper estimate): 5.80e-07
multiple scattering, uniform partial layer, largest error of law: 3.1e-05
multiple scattering, uniform partial layer, intensity at c=0.5: 5.8e-07
all good
```
